**Direct gap of thin [100] silicon wires: valley projection and confinement mass**

The four silicon valleys on the axes perpendicular to a [100] wire project to zero axial wavevector, and their heavy mass `ml` along one confined direction places them below the two valleys on the wire axis. For parabolic bands in a hard-walled square of side `W`, the offset is (ħ²π²/2W²)(1/mt − 1/ml), where `mt` is the light transverse mass. The program checks the square-well energies, and an upper bound for a circular wire, against finite differences. It then solves complete passivated wires in an sp3d5s* tight-binding model and asserts that the conduction minimum of the 1.77 nm wire is at zero on the sampled grid, that any displaced valence maximum is higher by less than half of kT, and that Fourier analysis finds the expected parent valleys. It also asserts that the offset is positive and falls with width over four wires. The output shows a direct gap of 2.110 eV for the 1.77 nm wire and an offset of 0.19 eV, against 0.46 eV from the parabolic formula. Sampling the bulk band at the confinement wavevector gives the wrong sign for the two thinnest wires, so that estimate is printed for comparison and is not used as a test.

## Verification by program

```python
"""Why thin [100] silicon wires have a direct gap.
Result under test: the four valleys on the y and z axes project to axial
wavevector kx = 0 and, having the heavy mass ml along one confined direction,
lie below the two x valleys by (hbar^2 pi^2 / 2 W^2)(1/mt - 1/ml).
Symbols: a lattice constant, W wire side, k0 valley position, ml and mt the
longitudinal and transverse masses, f = kx/(pi/a) axial wavevector.
Independent road: sp3d5s* tight binding of bulk and of complete wires.
Energies in eV, lengths in nm, atom coordinates in units of a/4."""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import LinearOperator, eigsh, splu

A_LAT = 0.5431
HB2M = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m0, eV nm^2
KT = const.k * 300 / const.e
SIGMA = 0.6                                         # energy inside the bulk gap
PASSIVATION = 30.0                                  # shift of dangling hybrids
LAMBDA_SO = 0.01989
ONSITE = np.diag([-2.15168] + [4.22925] * 3 + [13.78950] * 5 + [19.11650])
DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])

# Two-centre couplings in the bond frame:
# s, p(sigma,pi,pi), d(sigma,pi,pi,delta,delta), s*
FRAME = np.diag([-1.95933, 4.10364, -1.51801, -1.51801, -1.68136,
                 2.58880, 2.58880, -1.81400, -1.81400, -4.24135])
for i, j, value, parity in [(0, 9, -1.52230, 1), (0, 1, 3.02562, -1),
                            (9, 1, 3.15565, -1), (0, 4, -2.28485, 1),
                            (9, 4, -0.80993, 1), (1, 4, -1.35554, -1),
                            (2, 5, 2.38479, -1), (3, 6, 2.38479, -1)]:
    FRAME[i, j] = value
    FRAME[j, i] = parity * value


def sym(p, q):
    return (np.outer(p, q) + np.outer(q, p)) / np.sqrt(2)


def d_tensors(u, v, w):
    """Normalised d orbitals as traceless tensors, u being the sigma axis."""
    return [np.sqrt(1.5) * (np.outer(u, u) - np.eye(3) / 3), sym(u, v),
            sym(u, w), sym(v, w),
            (np.outer(v, v) - np.outer(w, w)) / np.sqrt(2)]


EX, EY, EZ = np.eye(3)
D_CRYSTAL = d_tensors(EZ, EX, EY)


def bond_block(direction):
    u = np.array(direction) / np.sqrt(3)
    v = np.cross(u, EX)
    v /= np.linalg.norm(v)
    w = np.cross(u, v)
    rot = np.zeros((10, 10))
    rot[0, 0] = rot[9, 9] = 1
    rot[1:4, 1:4] = np.column_stack([u, v, w])
    rot[4:9, 4:9] = [[np.sum(c * t) for t in d_tensors(u, v, w)]
                     for c in D_CRYSTAL]
    return rot @ FRAME @ rot.T


BLOCK = {tuple(s * d): bond_block(s * d) for d in DIRS for s in (1, -1)}

# Spin-orbit term on the p orbitals, basis orbital (x) spin
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
SPIN_ORBIT = np.zeros((20, 20), complex)
for axis in range(3):
    ang = np.zeros((10, 10), complex)
    p1, p2 = 1 + (axis + 1) % 3, 1 + (axis + 2) % 3
    ang[p1, p2], ang[p2, p1] = -1j, 1j
    SPIN_ORBIT += LAMBDA_SO * np.kron(ang, PAULI[axis])


def bulk_matrix(k):                                  # k in units of 2 pi/a
    hop = sum(BLOCK[tuple(d)] * np.exp(0.5j * np.pi * np.dot(k, d))
              for d in DIRS)
    return np.block([[ONSITE, hop], [hop.conj().T, ONSITE]])


def bulk_conduction(kx, ky, kz):
    return np.linalg.eigvalsh(bulk_matrix([kx, ky, kz]))[4]


class Wire:
    """Square wire along x with `layers` atomic planes per side."""

    def __init__(self, layers):
        self.width = layers * A_LAT / 4
        sites = {(x, y, z) for y in range(layers) for z in range(layers)
                 for x in range(4) if x % 2 == y % 2 == z % 2
                 and (x + y + z) % 4 == (3 if x % 2 else 0)}

        def neighbours(s):
            sign = -1 if s[0] % 2 else 1
            return [(((s[0] + d[0]) % 4, s[1] + d[1], s[2] + d[2]), tuple(d))
                    for d in sign * DIRS]
        while True:                                  # drop singly bonded atoms
            weak = {s for s in sites
                    if sum(n in sites for n, _ in neighbours(s)) < 2}
            if not weak:
                break
            sites -= weak
        self.atoms = sorted(sites, key=lambda s: (s[1], s[2], s[0]))
        index = {s: i for i, s in enumerate(self.atoms)}
        size = 10 * len(self.atoms)
        entries = {0: [], 1: [], -1: []}
        self.bonds = 0
        for s, i in index.items():
            local = ONSITE.copy()
            for n, d in neighbours(s):
                if n in index:
                    entries[d[0]].append((i, index[n], BLOCK[d]))
                    self.bonds += 0.5
                else:
                    hybrid = np.zeros(10)
                    hybrid[0], hybrid[1:4] = 0.5, 0.5 * np.array(d)
                    local += PASSIVATION * np.outer(hybrid, hybrid)
            entries[0].append((i, i, local))
        rr, cc = np.indices((10, 10))
        self.parts = {}
        for key, items in entries.items():
            rows = np.concatenate([(10 * i + rr).ravel() for i, _, _ in items])
            cols = np.concatenate([(10 * j + cc).ravel() for _, j, _ in items])
            data = np.concatenate([b.ravel() for _, _, b in items])
            self.parts[key] = sp.csc_matrix((data, (rows, cols)), (size, size))

    def matrix(self, f, spin=False):
        ph = np.exp(0.25j * np.pi * f)
        h = (self.parts[0] + ph * self.parts[1]
             + np.conj(ph) * self.parts[-1])
        if spin:
            h = sp.kron(h, sp.identity(2)) + sp.kron(
                sp.identity(len(self.atoms)), sp.csc_matrix(SPIN_ORBIT))
        return sp.csc_matrix(h, dtype=complex)

    def edges(self, f, n_cond=1, valence=False, spin=False):
        """Lowest conduction energies, lowest vector, top valence energy."""
        h = self.matrix(f, spin)
        n = h.shape[0]
        shifted = (h - SIGMA * sp.identity(n)).tocsc()
        shifted.eliminate_zeros()
        lu = splu(shifted, permc_spec="NATURAL")
        inverse = LinearOperator((n, n), matvec=lu.solve, dtype=complex)
        start = np.random.default_rng(1).normal(size=n).astype(complex)
        nu, vec = eigsh(inverse, k=n_cond, which="LA", v0=start,
                        ncv=30, tol=1e-8)
        energy = SIGMA + 1 / np.real(nu)
        order = np.argsort(energy)
        top = None
        if valence:
            nu_v = eigsh(inverse, k=1, which="SA", v0=start, ncv=30,
                         tol=1e-8, return_eigenvectors=False)
            top = SIGMA + 1 / np.real(nu_v[0])
        return energy[order], vec[:, order[0]], top


def transverse_peak(wire, vector, g_axial):
    """Transverse wavevector (2 pi/a) at which a wire state is strongest."""
    pos = np.array(wire.atoms)
    coef = vector.reshape(-1, 10)
    best = (-1.0, 0.0, 0.0)
    for qy in np.arange(0, 1.001, 0.05):
        for qz in np.arange(0, 1.001, 0.05):
            wave = np.exp(-0.5j * np.pi * (pos @ np.array([g_axial, qy, qz])))
            power = sum(np.sum(abs(wave[m] @ coef[m])**2)
                        for m in (pos[:, 0] % 2 == 0, pos[:, 0] % 2 == 1))
            best = max(best, (power, qy, qz))
    return best[1], best[2]


# ---- bulk silicon in the tight-binding model
ev_bulk = np.linalg.eigvalsh(bulk_matrix([0, 0, 0]))[3]
fit = minimize_scalar(lambda k: bulk_conduction(k, 0, 0), bounds=(0.6, 0.98),
                      method="bounded", options={"xatol": 1e-7})
k0, ec_bulk = fit.x, fit.fun
step = 0.01
unit = HB2M * (2 * np.pi / A_LAT)**2
ml = unit * step**2 / (bulk_conduction(k0 + step, 0, 0)
                       + bulk_conduction(k0 - step, 0, 0) - 2 * ec_bulk)
mt = unit * step**2 / (2 * bulk_conduction(k0, step, 0) - 2 * ec_bulk)
spin_bulk = np.linalg.eigvalsh(np.kron(bulk_matrix([0, 0, 0]), np.eye(2))
                               + np.kron(np.eye(2), SPIN_ORBIT))
so_split = spin_bulk[7] - spin_bulk[2]
assert 1.0 < ec_bulk - ev_bulk < 1.3 and 0.75 < k0 < 0.9
assert 0.8 < ml < 1.05 and 0.17 < mt < 0.23
folded = 2 * (1 - k0)
print(f"lattice constant a = {A_LAT} nm; kT at 300 K = {KT*1e3:.1f} meV")
print(f"bulk gap (no spin-orbit) = {ec_bulk-ev_bulk:.3f} eV")
print(f"valley position k0 = {k0:.3f} x 2pi/a")
print(f"folded position of x valleys = {folded:.3f} x pi/a")
print(f"ml = {ml:.3f} m0, mt = {mt:.3f} m0")
print(f"bulk spin-orbit splitting = {so_split*1e3:.1f} meV")


# ---- effective-mass formula and shape bound against finite differences
def box_energy(width, m_y, m_z, circle, n=49):
    h = width / (n + 1)
    lap = sp.diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                   [-1, 0, 1]) / h**2
    one = sp.identity(n)
    ham = HB2M / 2 * (sp.kron(lap, one) / m_y + sp.kron(one, lap) / m_z)
    x = (np.arange(n) - (n - 1) / 2) * h
    inside = np.add.outer(x**2, x**2).ravel() < (width / 2)**2
    keep = np.flatnonzero(inside) if circle else np.arange(n * n)
    ham = ham.tocsr()[keep][:, keep].tocsc()
    return eigsh(ham, k=1, sigma=0, return_eigenvectors=False)[0]


example = Wire(13)
W = example.width
e_unit = HB2M * np.pi**2 / (2 * W**2)
e4, e2 = e_unit * (1 / ml + 1 / mt), e_unit * 2 / mt
assert abs(box_energy(W, ml, mt, False) / e4 - 1) < 0.01
assert abs(box_energy(W, mt, mt, False) / e2 - 1) < 0.01
c4, c2 = box_energy(W, ml, mt, True), box_energy(W, mt, mt, True)
bound = c2 * (1 + mt / ml) / 2
assert c4 < bound < c2
print(f"example side W = {W:.3f} nm, atoms per period = {len(example.atoms)}")
print(f"hbar^2 pi^2/(2 m0 W^2) = {e_unit:.4f} eV")
print(f"square, parabolic: E4 = {e4:.3f} eV, E2 = {e2:.3f} eV")
print(f"square, parabolic: offset E2-E4 = {e2-e4:.3f} eV")
print(f"circle of diameter W on a coarse grid: E4 = {c4:.3f} eV, E2 = {c2:.3f} eV")
print(f"circle on the same coarse grid: upper bound on E4 = {bound:.3f} eV")

# ---- passivated wire has exactly one filled band per bond below the gap
small = Wire(9)
levels = np.linalg.eigvalsh(small.matrix(0.0).toarray())
assert np.sum(levels < SIGMA) == round(small.bonds)

# ---- atomistic bands of the example wire
f_grid = [0, 0.04, 0.08, 0.16, 0.24, 0.32, 0.38, 0.44, 0.6, 0.8, 1.0]
cond, val = [], []
for f in f_grid:
    energies, vector, top = example.edges(f, 4 if f == 0 else 1, True)
    cond.append(energies[0])
    val.append(top)
    if f == 0:
        four, centre_vector = energies, vector
    if f == 0.38:
        side_vector = vector
    print(f"f = {f:.2f}: conduction {energies[0]:.4f} eV, "
          f"valence {top:.4f} eV")
cond, val = np.array(cond), np.array(val)
assert np.argmin(cond) == 0
excess = val.max() - val[0]
# A displaced maximum this shallow would be washed out at room temperature;
# its position and height are printed so that it is never hidden.
assert excess < KT / 2
offset = cond[5:8].min() - cond[0]
print(f"wire gap at kx=0 = {cond[0]-val[0]:.3f} eV")
print(f"valence maximum at f = {f_grid[int(np.argmax(val))]:.2f}, "
      f"height above kx=0 value = {excess*1e3:.2f} meV")
print(f"atomistic valley offset = {offset:.3f} eV")
print("four lowest conduction levels at kx=0 (eV): "
      + ", ".join(f"{e:.4f}" for e in four))
print(f"spread of these four = {(four[-1]-four[0])*1e3:.1f} meV")
assert cond[0] - val[0] > ec_bulk - ev_bulk

# ---- parent valleys from the Fourier content of the wire states
peak_c = transverse_peak(example, centre_vector, 0)
peak_s = transverse_peak(example, side_vector, -1)
assert max(peak_c) > 0.6 and min(peak_c) < 0.15
assert max(peak_s) < 0.15
print(f"kx=0 state peaks at (ky,kz) = ({peak_c[0]:.2f}, {peak_c[1]:.2f})"
      " x 2pi/a")
print(f"f=0.38 state, kx = {0.38/2-1:.2f} x 2pi/a, peaks at (ky,kz) = "
      f"({peak_s[0]:.2f}, {peak_s[1]:.2f}) x 2pi/a")

# ---- dependence on width
print("W (nm) | offset atomistic | parabolic | bulk band sampled (eV)"
      " | valence f=0.08 minus f=0 (meV)")
offsets, ratios = [], []
for layers in (9, 13, 17, 21):
    wire = example if layers == 13 else Wire(layers)
    low, _, top0 = wire.edges(0.0, 1, True)
    _, _, top1 = wire.edges(0.08, 1, True)
    side = min(wire.edges(f)[0][0] for f in (0.33, 0.39))
    delta = side - low[0]
    parabolic = HB2M * np.pi**2 / (2 * wire.width**2) * (1 / mt - 1 / ml)
    q = A_LAT / (2 * wire.width)
    sampled = bulk_conduction(k0, q, q) - 0.5 * (
        bulk_conduction(0, k0 + q, q) + bulk_conduction(0, k0 - q, q))
    offsets.append(delta)
    ratios.append(delta / parabolic)
    assert top1 - top0 < KT / 2
    print(f"{wire.width:.3f} | {delta:.3f} | {parabolic:.3f} | {sampled:.3f}"
          f" | {(top1-top0)*1e3:.2f}")
assert min(offsets) > 0 and np.all(np.diff(offsets) < 0)
# Parabolic hard-wall theory is only a rough guide at these widths.
assert 0.4 < ratios[-1] < 1.6
print(f"atomistic/parabolic offset at largest W = {ratios[-1]:.2f}")

# ---- size of what the simple picture leaves out
so = [example.edges(f, 2, True, True) for f in (0.0, 0.08, 0.38)]
so_offset = so[2][0][0] - so[0][0][0]
assert abs(so_offset - (cond[6] - cond[0])) < 0.03
assert so[1][2] - so[0][2] < KT / 2
print(f"offset at f=0.38 without/with spin-orbit = {cond[6]-cond[0]:.4f}"
      f" / {so_offset:.4f} eV")
print(f"with spin-orbit: valence f=0.08 minus f=0 = "
      f"{(so[1][2]-so[0][2])*1e3:.2f} meV")
population = 0.5 * np.sqrt(ml / mt) * np.exp(-offset / KT)
w_thermal = np.sqrt(HB2M * np.pi**2 / 2 * (1 / mt - 1 / ml) / KT)
xi_u, poisson = 9.0, 0.28
strain = offset / (xi_u * (1 + poisson))
print(f"x-valley/four-valley electron ratio at 300 K = {population:.1e}")
print(f"width where parabolic offset equals kT = {w_thermal:.1f} nm")
print(f"rough inputs: shear deformation potential {xi_u} eV, "
      f"Poisson ratio {poisson}")
print(f"axial compression cancelling the offset if valleys shift as in bulk = {strain*100:.1f} percent")
print("checks complete")
```

Running it gives:

```
lattice constant a = 0.5431 nm; kT at 300 K = 25.9 meV
bulk gap (no spin-orbit) = 1.147 eV
valley position k0 = 0.813 x 2pi/a
folded position of x valleys = 0.373 x pi/a
ml = 0.891 m0, mt = 0.201 m0
bulk spin-orbit splitting = 47.2 meV
example side W = 1.765 nm, atoms per period = 81
hbar^2 pi^2/(2 m0 W^2) = 0.1207 eV
square, parabolic: E4 = 0.735 eV, E2 = 1.199 eV
square, parabolic: offset E2-E4 = 0.464 eV
circle of diameter W on a coarse grid: E4 = 0.831 eV, E2 = 1.379 eV
circle on the same coarse grid: upper bound on E4 = 0.845 eV
f = 0.00: conduction 1.6857 eV, valence -0.4245 eV
f = 0.04: conduction 1.6911 eV, valence -0.4288 eV
f = 0.08: conduction 1.7071 eV, valence -0.4415 eV
f = 0.16: conduction 1.7696 eV, valence -0.4886 eV
f = 0.24: conduction 1.8583 eV, valence -0.5000 eV
f = 0.32: conduction 1.8738 eV, valence -0.5059 eV
f = 0.38: conduction 1.8792 eV, valence -0.5346 eV
f = 0.44: conduction 1.8927 eV, valence -0.5849 eV
f = 0.60: conduction 1.9699 eV, valence -0.8037 eV
f = 0.80: conduction 2.1464 eV, valence -1.0849 eV
f = 1.00: conduction 2.3893 eV, valence -1.3698 eV
wire gap at kx=0 = 2.110 eV
valence maximum at f = 0.00, height above kx=0 value = 0.00 meV
atomistic valley offset = 0.188 eV
four lowest conduction levels at kx=0 (eV): 1.6857, 1.6857, 1.6866, 1.6905
spread of these four = 4.8 meV
kx=0 state peaks at (ky,kz) = (0.00, 0.80) x 2pi/a
f=0.38 state, kx = -0.81 x 2pi/a, peaks at (ky,kz) = (0.00, 0.00) x 2pi/a
W (nm) | offset atomistic | parabolic | bulk band sampled (eV) | valence f=0.08 minus f=0 (meV)
1.222 | 0.248 | 0.968 | -0.349 | -15.29
1.765 | 0.189 | 0.464 | -0.078 | -16.99
2.308 | 0.136 | 0.271 | 0.028 | -17.10
2.851 | 0.103 | 0.178 | 0.057 | -16.55
atomistic/parabolic offset at largest W = 0.58
offset at f=0.38 without/with spin-orbit = 0.1936 / 0.1935 eV
with spin-orbit: valence f=0.08 minus f=0 = -16.64 meV
x-valley/four-valley electron ratio at 300 K = 7.3e-04
width where parabolic offset equals kT = 7.5 nm
rough inputs: shear deformation potential 9.0 eV, Poisson ratio 0.28
axial compression cancelling the offset if valleys shift as in bulk = 1.6 percent
checks complete
```
